Dear Henrik,

Tb₂Fe₁₇ and Er₂Fe₁₇ with the field along c can be treated as one kind of model: an easy-plane ferrimagnet in which the rare earth R (Tb or Er) and the iron form two sublattices with opposed moments. The numbers below belong to this model and to neither compound.

Conventions first. θ is the angle from c, u = cos θ, and B = μ₀H with H the internal field. Energies are per volume. The sublattice magnetisations M₁ (iron) and M₂ (R) have fixed lengths, M = M₁ − M₂ > 0 is the saturation value, and m is the magnetisation along c divided by M. The anisotropy is K₁ sin²θ + K₂ sin⁴θ + K₃ sin⁶θ, with none within the plane. The jump is placed at the field B₀ where the state before it and the saturated state have equal energy.

With the field along the hard axis c, it pays to expand in u instead of sin θ. Putting sin²θ = 1 − u² gives, up to a constant,

A(u) = κ₁u² + κ₂u⁴ + κ₃u⁶,
κ₁ = −K₁ − 2K₂ − 3K₃,  κ₂ = K₂ + 3K₃,  κ₃ = −K₃.   (1)

The same relations with κ and K exchanged lead back.

The model has assumed magnetisations M₁ = 1.3 and M₂ = 0.7 J/(T cm³), where 1 J/(T cm³) is 1 MA/m. Its curve is prescribed by three readings: an initial slope dm/dB = χ = 0.14 per tesla, a jump at B₀ = 4 T, and a value m₀ = 0.5 just before the jump, which ends at m = 1.


THE WRONG ATTEMPT

This attempt is wrong, and its constants should not be used. It drops K₃ and keeps the sublattices strictly antiparallel:

E = κ₁u² + κ₂u⁴ − MBu.   (2)

The state before the jump, at u₀, is stationary:

MB₀ = 2κ₁u₀ + 4κ₂u₀³.   (3)

Equal energy at u₀ and at u = 1, divided by 1 − u₀, gives

MB₀ = κ₁(1 + u₀) + κ₂(1 + u₀)(1 + u₀²).

Subtracting (3) leaves a common factor 1 − u₀, and without it

3u₀² + 2u₀ + 1 = −κ₁/κ₂.   (4)

The left side rises from 1 to 6 as u₀ goes from 0 to 1. With κ₁ > 0 a jump therefore needs −κ₁ < κ₂ < −κ₁/6. Inserting (4) in (3) gives MB₀ = −2κ₂u₀(1 + u₀)².

These steps follow correctly from (2). At B₀ they make the energy above saturation

E(u) − E(1) = −κ₂(u − u₀)²(1 − u)(1 + 2u₀ + u),

which is nowhere negative for u between −1 and 1. Changing the field adds (B − B₀)M(1 − u), so saturation has the lowest energy above B₀ and loses to u₀ below it. For an easy-axis crystal with the field in the hard plane, the same result holds with K₁, K₂ and s = sin θ in place of κ₁, κ₂ and u.

The attempt now sets u₀ = m₀ and solves for the constants:

κ₂ = −MB₀/[2m₀(1 + m₀)²] = −1.07 J/cm³,
κ₁ = −κ₂(1 + 2m₀ + 3m₀²) = 2.93 J/cm³.

By (1) with K₃ = 0, the wrong answer is K₁ = −0.800 and K₂ = −1.07 J/cm³.


THE SYMPTOM

Two constants have been fitted to two readings, so agreement at the jump tests nothing. The third reading does. At small field, (2) gives 2κ₁u = MB, hence a slope M/(2κ₁) = 0.102 per tesla. The prescribed slope is 0.14 per tesla, so the fit falls short by 27 per cent.


THE FAULTY LINE

The fault is line (2). It lacks κ₃u⁶, and its term −MBu presupposes that the field cannot open an angle between the sublattices. The step u₀ = m₀ inherits that second fault, because with canted sublattices m is no longer the cosine of a common angle.


THE MENDED DERIVATION

Let the anisotropy act on the R sublattice and let the iron be isotropic. Both are premises of the model. Let v be the component along c of the unit vector opposite to the R moment. The R sublattice exerts on the iron an exchange field of size Bₓ along that vector, with an assumed Bₓ = 100 T.

For a given v, the iron moment has its lowest energy along the sum of the exchange field and the applied field. The size of that sum is

S = √(Bₓ² + B² + 2BBₓv).

The iron then contributes −M₁S, and this includes the exchange energy between the sublattices. The R moment has the component −M₂v along c, so the energy that replaces (2) is

E(v) = κ₁v² + κ₂v⁴ + κ₃v⁶ + M₂Bv − M₁S.   (5)

The magnetisation along c follows from the two directions:

Mm = M₁(B + Bₓv)/S − M₂v.   (6)

Take the slope first. To first order in B, stationarity of (5) reads 2κ₁v + M₂B = M₁B, so v = MB/(2κ₁). To the same order (6) gives Mm = Mv + M₁B/Bₓ. Hence

χ = M/(2κ₁) + M₁/(MBₓ),
κ₁ = M/{2[χ − M₁/(MBₓ)]}.   (7)

The second part of χ comes from iron moments turning towards the field while the R moments are held back by their anisotropy.

Now the jump. Let A(v) stand for the three anisotropy terms in (5). A stationary state before the jump requires, at B = B₀,

A′(v) + M₂B₀ = M₁B₀Bₓ/S.   (8)

In the saturated state v = 1 and S = Bₓ + B₀. For a general v,

(Bₓ + B₀)² − S² = 2B₀Bₓ(1 − v).

Equal energy of the two states, divided by 1 − v, therefore becomes

[A(1) − A(v)]/(1 − v) + M₂B₀ = 2M₁B₀Bₓ/(Bₓ + B₀ + S).   (9)

Subtract (8) from (9). Each side then contains a factor 1 − v, and dividing by it gives the mended form of (4):

κ₁ + κ₂P + κ₃Q = −C,   (10)
P = 1 + 2v + 3v²,
Q = 1 + 2v + 3v² + 4v³ + 5v⁴,
C = 2M₁B₀²Bₓ²/[S(Bₓ + B₀ + S)²].

Q carries the sixth-order anisotropy and C the canting. As Bₓ grows without limit, C tends to zero and v to m. If κ₃ is also zero, (4) returns.

The readings now fix the constants in order. Equation (6) with m = m₀ and B = B₀ gives v = 0.431. The iron stands at 2.03 degrees from exact opposition to the R moment. Equation (7) gives κ₁. Equations (8) and (10) are linear in the other two constants. With

G = (M₁B₀Bₓ/S − M₂B₀)/(2v),
D = 3v⁴P − 2v²Q,

their solution is

κ₂ = −[3v⁴(κ₁ + C) + Q(G − κ₁)]/D,
κ₃ = [2v²(κ₁ + C) + P(G − κ₁)]/D.   (11)

The results are

κ₁ = 2.54 J/cm³,
κ₂ = 0.822 J/cm³,
κ₃ = −1.59 J/cm³.

Returning through (1), the mended answer is

K₁ = 0.578 J/cm³,
K₂ = −3.94 J/cm³,
K₃ = 1.59 J/cm³.

The plane is still easy at zero field. There the anisotropy energy is v² times κ₁ + κ₂v² + κ₃v⁴. Since κ₃ is negative, this factor is concave in v², and it is positive at both ends, v² = 0 and v² = 1. It is therefore positive throughout.


THE SIZE OF THE ERROR

In this model of R₂Fe₁₇ with the field along c, the slip makes κ₁ too large by 16 per cent and gives κ₂ the wrong sign. In the usual constants, K₁ also has the wrong sign, and the magnitude of K₂ is too small by a factor of 3.7.

The sign of K₁ changes a prediction. At zero field S = Bₓ for every v, so a small tilt from c costs K₁ sin²θ to lowest order. The mended K₁ is positive, and the magnetised state along c remains a local minimum after the field is removed. The wrong K₁ is negative and makes that state unstable.

The two omissions can be separated. Keep κ₃ but hold the sublattices rigid, which means C = 0, v = m₀, G = MB₀/(2m₀) and κ₁ = M/(2χ) in (11). The three treatments then compare as follows, in J/cm³:

Rigid, without K₃: κ₁ = 2.93, κ₂ = −1.07, κ₃ = 0.
Rigid, with K₃: κ₁ = 2.14, κ₂ = 1.04, κ₃ = −1.41.
Canted, with K₃: κ₁ = 2.54, κ₂ = 0.822, κ₃ = −1.59.

Restoring K₃ corrects the sign of κ₂. Leaving out the canting still makes κ₁ too small by 15 per cent, because the whole initial slope is then charged to the anisotropy.

The last two treatments meet the same three readings with different constants. These readings therefore cannot decide between rigid and canted sublattices, and Bₓ has to enter your fit as independent information.

Yours,
Clara